# Angle between ferroelastic variants joined on a diagonal plane in hafnia

## The problem

A crystal of polar orthorhombic hafnia has a cell with three mutually perpendicular edges. Two of them, lying in the plane of the drawing, have the lengths

$$a=5.24\ \text{Å},\qquad b=5.06\ \text{Å}.$$

The third edge is normal to the drawing. In one region of the crystal, variant 1, the long edge $a$ lies along $x$ and the short edge $b$ along $y$. In a neighbouring region, variant 2, the two lengths are interchanged. The regions meet on a plane that contains the third edge and a diagonal of the $a\times b$ rectangle. They fit there without a gap, and each cell keeps its edge lengths and right angles.

1. By how much does the angle between the long edges of the two variants differ from $90^\circ$?
2. Show, without assuming that the variants are mirror images, which rotations of variant 2 make points of the two lattices with the same step counts, taken along the edges that start out along $x$ and $y$, coincide on a line in the drawing plane, and find that line.
3. Describe the deformation that turns variant 1 into variant 2.
4. How far can the answer be trusted, given the rounding of the lengths and the effects of heat, stress and field?

The question concerns the shape of the lattice. The positions of the atoms near the wall are not needed and are not determined by it.

## Hints

**Hint 1.** Draw one rectangle and its diagonal. What angle does the long edge make with the diagonal? It is not $45^\circ$.

**Hint 2.** The diagonal is common to both variants. The long edge of the second rectangle lies on the other side of it, so the small deviation from $45^\circ$ occurs twice.

**Hint 3.** For the second question, write each variant as a matrix that takes cell coordinates to positions. A shared line exists if the difference of the two matrices sends some nonzero vector to zero.

**Hint 4.** For the last question, the angle depends on the ratio $a/b$ alone. Differentiate with respect to the logarithm of that ratio.

## Full solution

### 1. The angle across the wall

In a rectangle with edges $a$ and $b$, the diagonal makes with the long edge an angle $\varphi$ given by

$$\tan\varphi=\frac{b}{a},\qquad \varphi=\arctan\frac{5.06}{5.24}=43.9988^\circ .$$

With the short edge it makes the complementary angle, $46.0012^\circ$. The rectangle of variant 2 has the same diagonal length, so the two diagonals can be laid on each other. Reflecting the first rectangle in the diagonal gives the second. The long edges then lie on opposite sides of the diagonal, each at the angle $\varphi$ from it, and the angle between them is

$$2\varphi=2\arctan\frac{b}{a}=87.9976^\circ .$$

Call the departure from a right angle $\delta=90^\circ-2\varphi$. Since $\arctan(b/a)=90^\circ-\arctan(a/b)$,

$$\delta=90^\circ-2\left(90^\circ-\arctan\frac{a}{b}\right)=2\arctan\frac{a}{b}-90^\circ .$$

A form that shows the small difference of the lengths directly follows from half this angle, $\delta/2=\arctan(a/b)-45^\circ$. The tangent of a difference gives

$$\tan\frac{\delta}{2}=\frac{a/b-1}{1+a/b}=\frac{a-b}{a+b}.$$

With the given lengths,

$$\tan\frac{\delta}{2}=\frac{0.18}{10.30}=0.017476,\qquad \frac{\delta}{2}=1.0012^\circ,$$

and therefore

$$\boxed{\delta\approx2.0^\circ=0.035\ \text{rad}.}$$

The short edges meet at $90^\circ+\delta$, or $92.0^\circ$, when measured across the same diagonal. Two crossing lines also form the supplementary angle, so a drawing may show $92.0^\circ$ for the long edges in the neighbouring sector. The size of the departure is the same.

There is a third way to see $\delta$. The long edge of variant 1 and the short edge of variant 2 are nearly parallel, and the angle between them is $\delta$. If a row of cells is followed along the long edge for 10 nm, the nearly parallel direction in the other variant has moved sideways by $10\tan\delta=0.35$ nm.

For nearly equal edges, put $\tau=(a-b)/(a+b)$ and expand the arctangent:

$$\delta=2\arctan\tau=2\tau-\frac{2}{3}\tau^3+\cdots .$$

The first term gives $2.0026^\circ$ against $2.0024^\circ$ from the full formula. The difference is far below what the lengths justify. For $a=b$ the angle vanishes, as it must, because interchanging equal edges does not change the shape of the cell.

### 2. The rotation found without a mirror

Let a vector $(u,v)$ count steps along the cell edges that start out along $x$ and $y$. Before any rotation, the positions in the two variants are $U_1(u,v)^T$ and $U_2(u,v)^T$, with

$$U_1=\begin{pmatrix}a&0\\0&b\end{pmatrix},\qquad
U_2=\begin{pmatrix}b&0\\0&a\end{pmatrix}.$$

Rotate variant 2 anticlockwise by $\theta$, using

$$R(\theta)=\begin{pmatrix}\cos\theta&-\sin\theta\\ \sin\theta&\cos\theta\end{pmatrix}.$$

We seek a line on which points with the same step counts $(u,v)$ in the two variants coincide, so that the cells match one to one. Such a line exists if a nonzero vector $w=(u,v)^T$ satisfies $R U_2w=U_1w$. This requires the determinant of the difference to vanish. The difference is

$$RU_2-U_1=\begin{pmatrix}b\cos\theta-a&-a\sin\theta\\ b\sin\theta&a\cos\theta-b\end{pmatrix},$$

and its determinant is

$$\begin{aligned}
D&=(b\cos\theta-a)(a\cos\theta-b)+ab\sin^2\theta\\
&=ab\cos^2\theta-b^2\cos\theta-a^2\cos\theta+ab+ab\sin^2\theta\\
&=2ab-(a^2+b^2)\cos\theta .
\end{aligned}$$

At $\theta=0$ this equals $-(a-b)^2$, which is not zero for unequal edges. The unrotated variants therefore share no such line. Setting $D=0$ gives

$$\cos\theta=\frac{2ab}{a^2+b^2}=0.999389 .$$

This is the same angle as before. From $\tan(\delta/2)=\tau$,

$$\cos\delta=\frac{1-\tau^2}{1+\tau^2}
=\frac{(a+b)^2-(a-b)^2}{(a+b)^2+(a-b)^2}
=\frac{4ab}{2(a^2+b^2)}=\frac{2ab}{a^2+b^2}.$$

Between $-180^\circ$ and $180^\circ$ the solutions are thus $\theta=\pm\delta$. A numerical search for the zero of the determinant also gives $2.0024^\circ$.

To find the shared line we also need the sine,

$$\sin\delta=\frac{2\tau}{1+\tau^2}=\frac{a^2-b^2}{a^2+b^2}.$$

Take $\theta=-\delta$ and try $w=(1,1)^T$. The first component of $(RU_2-U_1)w$ is

$$b\cos\delta-a+a\sin\delta
=\frac{2ab^2-a^3-ab^2+a^3-ab^2}{a^2+b^2}=0,$$

and the second is

$$-b\sin\delta+a\cos\delta-b
=\frac{-a^2b+b^3+2a^2b-a^2b-b^3}{a^2+b^2}=0 .$$

The shared line is the diagonal $(a,b)$ of variant 1. For $\theta=+\delta$, the same calculation with $w=(1,-1)^T$ gives the other diagonal. There are two possible walls, with opposite senses of rotation and the same $\delta$. Because $w$ has whole-number components, lattice points of the two variants coincide along the wall. The third edge has the same length and direction in both variants, so the shared line extends to a shared plane.

### 3. The deformation between the variants

For the wall along $(a,b)$, the matrix $M=R(-\delta)U_2U_1^{-1}$ takes positions in variant 1 to the corresponding positions in variant 2. Write $r=a/b$. Then $U_2U_1^{-1}=\mathrm{diag}(1/r,r)$, while

$$\cos\delta=\frac{2r}{r^2+1},\qquad \sin\delta=\frac{r^2-1}{r^2+1}.$$

Multiplying and subtracting the unit matrix $I$ gives

$$M-I=\begin{pmatrix}\dfrac{\cos\delta}{r}-1&r\sin\delta\\[2mm]-\dfrac{\sin\delta}{r}&r\cos\delta-1\end{pmatrix}
=\frac{r^2-1}{r^2+1}\begin{pmatrix}-1&r\\-1/r&1\end{pmatrix}.$$

The last matrix is the product of the column $(1,1/r)^T$ and the row $(-1,r)$. The column points along the wall, since $(1,1/r)$ is proportional to $(a,b)$. The row is perpendicular to it. Their lengths are $\sqrt{r^2+1}/r$ and $\sqrt{r^2+1}$. With the unit vectors $t$ along the wall and $n$ normal to it,

$$M=I+s\,t\,n^T,\qquad
s=\frac{r^2-1}{r^2+1}\,\frac{r^2+1}{r}=r-\frac1r .$$

Every point moves parallel to the wall by $s$ times its distance from the wall. This is a simple shear, and points on the wall do not move. Since $\tan\delta=(r^2-1)/(2r)$, the shear is

$$s=\frac ab-\frac ba=2\tan\delta=0.0699 .$$

The shear is about twice $\delta$ in radians, so the two quantities should not be interchanged.

### 4. How far the number can be trusted

Suppose that small strains $e_a$ and $e_b$ change the edges to $a(1+e_a)$ and $b(1+e_b)$ in both variants. To first order, $\ln r$ changes by $e=e_a-e_b$. From $\delta=2\arctan r-\pi/2$,

$$\frac{d\delta}{d\ln r}=r\,\frac{2}{1+r^2}=\cos\delta,
\qquad \Delta\delta\approx e\cos\delta .$$

Equal strains leave the angle unchanged. A difference of one part in a thousand changes it by nearly 0.001 rad.

**Rounding.** Each length is given to 0.01 Å and may be off by 0.005 Å. The angle grows with $a$ and falls with $b$, so its extremes occur when the errors are opposite. They are $1.89^\circ$ and $2.11^\circ$. The result deserves two figures.

**Heating.** Let the long edge have the larger expansion coefficient, by a rough $5\times10^{-6}$ K$^{-1}$. Heating by 60 K gives $e=3.0\times10^{-4}$ and raises $\delta$ by $0.017^\circ$. Heating by 480 K, as in an anneal, raises it by $0.14^\circ$, provided that the phase and the expansion coefficients stay the same. If the short edge expands more, the sign is reversed.

**Film stress.** Let the drawing plane be the film plane, with an equal tensile stress $\sigma$ along both edges and no stress on the film surface. With compliances $S_{aa}$, $S_{bb}$ and $S_{ab}$,

$$e_a=\sigma(S_{aa}+S_{ab}),\qquad e_b=\sigma(S_{ab}+S_{bb}).$$

The cross term cancels in the difference. Since $S_{aa}=1/E_a$ and $S_{bb}=1/E_b$, where $E_a$ and $E_b$ are Young's moduli,

$$e=\sigma\left(\frac1{E_a}-\frac1{E_b}\right)
=3.0\left(\frac1{200}-\frac1{250}\right)=0.0030 .$$

Here the stress and the moduli are rough values in GPa. The angle rises by $0.17^\circ$. Both the size and the sign come from the assumed contrast between the two moduli. If they are nearly equal, the change is far smaller, and if the long edge is the stiffer one, the angle falls.

**Field.** Take the short edge as the polar axis and apply a field of 3 MV/cm in the film plane, along the wall normal. Its component on the polar axis is 0.7194 of the whole, as derived in the first variation below. If the piezoelectric coefficient for the polar edge exceeds that for the long edge by a rough 5 pm/V, the polar edge gains 0.108 percent relative to the long one. This lowers $\delta$ by $0.06^\circ$. The sign of the coefficient difference is an assumption: first-principles calculations give hafnia a negative longitudinal coefficient, and a negative difference would raise $\delta$ instead. A reversed field reverses the change only while the polarization keeps its direction. The field assumed here exceeds the coercive field of many hafnia films, so a field against the polarization can switch it. The change then has the same sign as before.

The estimate omits the piezoelectric shear caused by the field component along the long edge. That shear destroys the right angle of the cell and may matter as much. It also changes the departures of the long edges and of the short edges from $90^\circ$ in opposite senses, so that one angle $\delta$ no longer describes both. A field normal to the drawing is different. In the polar orthorhombic class, mm2, reflection in the drawing plane, which contains the polar axis, is a symmetry of the crystal's properties. It reverses that field but leaves both edge lengths unchanged. The linear change of $a$ and $b$ must therefore vanish. Such a field is not without linear effect, however. It shears the polar edge against the third edge by an angle $\gamma$. Since the polarization has opposite components along the wall in the two variants, the angle between the diagonal and the third edge changes by $\gamma b/\sqrt{a^2+b^2}$ in opposite senses on the two sides. The cells then no longer fit on the original plane, and the plane of fit tilts by about $2\gamma b/(s\sqrt{a^2+b^2})$. For a rough shear coefficient of 5 pm/V and 3 MV/cm, $\gamma=0.0015$ and the tilt is about $1.7^\circ$.

### The result beside a real film

A long edge a few percent longer than the other two, which are nearly equal, is typical of polar orthorhombic hafnia. The given lengths are in this regime, although composition and stress shift them. A stress of 3 GPa and a field of 3 MV/cm are large, but of the size met in thin hafnia capacitors. The field in a capacitor is normal to the film, however, not in its plane as assumed above. The field estimate therefore indicates the size of the effect only for a grain turned so that its wall normal lies along the field. Such films are commonly about 10 nm thick and polycrystalline.

The assumption most open to doubt there is free rotation. A substrate, electrodes and neighbouring grains resist it. The effects estimated above each move the angle by less than $0.2^\circ$, whereas complete suppression of the rotation would remove all $2.0^\circ$. The second variation finds what this costs in elastic energy.

## Variation 1: does the wall carry charge?

**Question.** The polarization has the same magnitude $P$ in both variants and lies along the short edge. It runs head to tail across the wall along $(a,b)$. Find the bound charge on the wall and the angle through which the polarization turns.

**Solution.** Let $d=\sqrt{a^2+b^2}=7.2843$ Å be the diagonal. The unit vectors along and normal to the wall are

$$t=\frac{(a,b)}{d},\qquad n=\frac{(-b,a)}{d}.$$

In variant 1 choose the polarization direction $p_1=(0,1)$. Then

$$p_1\cdot n=\frac ad=0.7194,\qquad p_1\cdot t=\frac bd .$$

In variant 2 the short edge started along $x$ and was rotated by $-\delta$. It now points along $(\cos\delta,-\sin\delta)$. The polarization may have either sign along this edge. The head-to-tail choice is $p_2=(-\cos\delta,\sin\delta)$, for which

$$p_2\cdot n=\frac{b\cos\delta+a\sin\delta}{d}
=\frac{2ab^2+a^3-ab^2}{d(a^2+b^2)}=\frac ad,$$

$$p_2\cdot t=\frac{-a\cos\delta+b\sin\delta}{d}
=\frac{-2a^2b+a^2b-b^3}{d(a^2+b^2)}=-\frac bd .$$

The normal components are equal, so the bound charge, which is their difference times $P$, is zero. The component along the wall changes sign. Each polarization makes the angle $\arctan(b/a)$ with the normal, on opposite sides, so the polarization turns by

$$2\arctan\frac ba=90^\circ-\delta\approx88.0^\circ .$$

The small lattice rotation matters for this balance. If the wall direction is held fixed but variant 2 is left unrotated, then $p_2=(-1,0)$ and $p_2\cdot n=b/d$. The normal components would differ by

$$\frac{a-b}{d}P=\frac{0.18}{7.2843}P=0.0247\,P .$$

A model that draws the polar axes exactly perpendicular, while keeping the wall on the diagonal of variant 1, would thus contain a false wall charge of about 2.5 percent of $P$. The zero found here assumes uniform polarization up to the wall. It does not describe the charge or polarization inside a real wall of finite width.

## Variation 2: what if the cells cannot rotate?

**Question.** A substrate holds the edges of both variants along $x$ and $y$. The variants must still meet without a gap on a cell diagonal, and they share the strain symmetrically. What shape do the cells take, and what is the elastic cost?

**Solution.** Let the strained edges be $a'$ and $b'$. Symmetric sharing means that variant 1 has the diagonal $(a',b')$ and variant 2 has $(b',a')$. With no rotation allowed, these vectors must be equal, hence $a'=b'$. The cells become square in the drawing plane. Choose the side as the mean length, $\ell=(a+b)/2=5.150$ Å. The strains along the original long and short edges are

$$e_a=\frac{\ell}{a}-1=-1.72\%,\qquad
e_b=\frac{\ell}{b}-1=+1.78\% .$$

Their sum is small, so the change of area is small and most of the energy is in shear. For an isotropic shear modulus $G$, with the third edge unchanged and the small volume term dropped, the energy density is

$$w_{\rm el}=G(e_a^2+e_b^2)\approx55\ \text{MJ/m}^3$$

for a rough $G=90$ GPa. In the crystal, the modulus for opposite stretches along the two edges is $(C_{aa}+C_{bb}-2C_{ab})/4$, with $C$ the stiffnesses. It can lie well above an averaged $G$, and the energy and stress found here scale in proportion to it. To leading order $e_b=-e_a=\delta/2$, so this is $\tfrac12G\delta^2$, with $\delta$ in radians. The rotation that has been forbidden reappears as an engineering shear strain of nearly the same size: the change, in radians, of the right angle between two lines drawn at $45^\circ$ to the edges.

With a rough third edge of 5.04 Å and four formula units in the cell, the energy is

$$\frac{w_{\rm el}}{4}\,(5.24\times5.06\times5.04\ \text{Å}^3)
\approx11\ \text{meV per formula unit}.$$

The corresponding largest shear stress in the drawing plane is half the difference of the normal stresses. That difference is $2G(e_b-e_a)$, so

$$\tau_{\max}=G(e_b-e_a)\approx3.1\ \text{GPa}.$$

This is a large stress, comparable with the film stress assumed earlier. The estimate uses linear, isotropic elasticity and spreads the strain through the whole of both variants. A real film could instead rotate in part, confine the strain near the wall or the substrate, or form defects. The calculation does not decide between these. It does show why an angle below $2.0^\circ$ in a clamped film would not by itself contradict the geometry: the formula applies to right-angled cells with the edge lengths they actually have, and clamping can change both the lengths and the right angles.

The values used here are collected in the numerical output below.

## Computed values

```
long edge a = 5.24 angstrom
short edge b = 5.06 angstrom
edge difference a-b = 0.18 angstrom
edge sum a+b = 10.30 angstrom
ratio (a-b)/(a+b) = 0.017476
ratio a/b = 1.03557
cell diagonal = 7.2843 angstrom
long edge to diagonal = 43.9988 degree
short edge to diagonal = 46.0012 degree
half departure, one cell = 1.0012 degree
departure delta = 2.0024 degree
departure delta = 0.034948 rad
small-angle value = 2.0026 degree
delta from compatibility root = 2.0024 degree
cos(delta) = 0.999389
angle between long edges = 87.9976 degree
angle between short edges = 92.0024 degree
head-to-tail polarization turn = 87.9976 degree
normal part of unit polarization = 0.7194
its jump without rotation = 0.0247
twinning shear = 0.06992
domain width = 10 nm
sideways offset over it = 0.350 nm
rounding of each edge = 0.005 angstrom
lowest delta from rounding = 1.891 degree
highest delta from rounding = 2.114 degree
expansion difference = 5.0e-06 1/K
heating in use = 60 K
angle change in use = 0.017 degree
heating in anneal = 480 K
angle change in anneal = 0.137 degree
film stress = 3.0 GPa
Young moduli a, b = 200, 250 GPa
strain difference by stress = 0.30 percent
angle change by stress = 0.172 degree
field along wall normal = 3.0 MV/cm
piezo coefficient difference = 5.0 pm/V
strain difference by field = 0.108 percent
angle change by field, size = 0.062 degree
third edge = 5.04 angstrom
formula units per cell = 4
shear modulus = 90 GPa
square edge if clamped = 5.150 angstrom
clamped strain along a = -1.72 percent
clamped strain along b = 1.78 percent
clamped shear stress scale = 3.15 GPa
clamped energy density = 55.0 MJ/m3
clamped energy = 11.5 meV per formula unit
```
